\section*{Spectral weights of defective supercells in a nonorthogonal orbital basis}

\section{Definitions and conventions}

A two-dimensional crystal has primitive in-plane translations $T$. A supercell of $N$ primitive cells has translations $L$, which form a subset of the $T$. Vectors are set in ordinary type. A calculation with a defect in the supercell gives states $\psi_n$ with energies $E_n$ at a supercell wavevector $K$, so that $\psi_n(r+L)=e^{iK\cdot L}\psi_n(r)$. We ask how much of $\psi_n$ has the primitive wavevector $k$.

The candidates are $k=K+G$, where $G$ is a reciprocal vector of the supercell, $e^{iG\cdot L}=1$, and two $G$ that differ by a primitive reciprocal vector count as one. There are $N$ candidates, and each obeys
\begin{equation}
e^{ik\cdot L}=e^{iK\cdot L}. \label{fold}
\end{equation}

The basis consists of localised orbitals $\phi_a$, one set per supercell, and their Bloch sums:
\begin{equation}
\chi_a(r)=\sum_L e^{iK\cdot L}\phi_a(r-L),\qquad \psi_n=\sum_a C_{an}\chi_a .
\end{equation}
Inner products $\langle f|g\rangle$ between Bloch functions run over one supercell area and, for a real layer, over the whole out-of-plane direction. With $S_{ab}=\langle\chi_a|\chi_b\rangle$ the states solve $HC=SCE$ and are normalised by $C^\dagger SC=1$. The orbitals are assumed linearly independent. In a density-functional calculation $H$ is the Kohn--Sham matrix; it enters the weights through $C$ alone.

\section{The naive scheme and its first failure}

Suppose that each orbital $b$ carries a cell label $t_b$ and a type $\mu_b$. The obvious scheme Fourier transforms the coefficients over the labels:
\begin{equation}
W^{\rm naive}_n(k)=C_n^\dagger\Pi_kC_n,\qquad
(\Pi_k)_{ab}=\frac{\delta_{\mu_a\mu_b}}{N}\,e^{ik\cdot(t_a-t_b)} . \label{naive}
\end{equation}
To sum over $k$, we need the character sum
\begin{equation}
\frac1N\sum_k e^{ik\cdot T}=e^{iK\cdot T}\,\frac1N\sum_G e^{iG\cdot T}
=\begin{cases}e^{iK\cdot T}, & T \text{ a supercell translation},\\ 0, & \text{otherwise.}\end{cases} \label{char}
\end{equation}
In the first case every term of the $G$ sum is 1. In the second, some $G_0$ has $e^{iG_0\cdot T}\neq1$. Replacing $G$ by $G+G_0$ merely reorders the sum, yet multiplies it by $e^{iG_0\cdot T}$, so the sum vanishes.

Two different orbitals of the same type have labels that do not differ by a supercell translation. Hence $\sum_k\Pi_k=1$, and
\begin{equation}
\sum_kW_n^{\rm naive}(k)=C_n^\dagger C_n .
\end{equation}
The normalisation fixes $C_n^\dagger SC_n$, not $C_n^\dagger C_n$. If the eigenvalues of $S$ lie between $s_{\min}$ and $s_{\max}$, then $s_{\min}C_n^\dagger C_n\le1\le s_{\max}C_n^\dagger C_n$, so the total lies between $1/s_{\max}$ and $1/s_{\min}$. Bonding combinations tend to the lower end and antibonding ones to the upper end. The scheme loses or invents electrons.

\section{Repairing the sum is not enough}

Two repairs suggest themselves:
\begin{align}
W_n^{\rm label}(k)&={\rm Re}\,C_n^\dagger S\Pi_kC_n, \label{label}\\
W_n^{\rm L}(k)&=C_n^\dagger S^{1/2}\Pi_kS^{1/2}C_n . \label{low}
\end{align}
The second is the naive formula applied to L\"owdin-orthogonalised coefficients. Because $\sum_k\Pi_k=1$, both add up to $C_n^\dagger SC_n=1$.

The label form can nevertheless turn negative. Let all labels be occupied, so that $\Pi_k$ is a Hermitian projector, and put $\bar\Pi=1-\Pi_k$. The matrix behind (\ref{label}) is $\frac12(S\Pi_k+\Pi_kS)$. Its block between $\bar\Pi$ and $\bar\Pi$ is zero, and its off-diagonal block is $\frac12\bar\Pi S\Pi_k$. A positive semidefinite matrix with a vanishing diagonal block must have vanishing off-diagonal blocks beside it. So unless $S$ commutes with $\Pi_k$, some coefficient vectors have negative weight. The L\"owdin form is free of this, since $\Pi_k$ is positive semidefinite.

Both forms still rest on labels. The matrix $\Pi_k$ stays the same when an atom moves, or when the orbitals of an impurity have the same types as those of its host but another shape. To see what they should have been, we must define the weight without reference to a basis.

\section{The weight as a projection}

Let $(T_tf)(r)=f(r-t)$. For a primitive Bloch function of wavevector $k$ this gives $T_tf=e^{-ik\cdot t}f$. In the sector $K$ define
\begin{equation}
P_k=\frac1N\sum_t e^{ik\cdot t}\,T_t, \label{proj}
\end{equation}
where $t$ takes one representative from each of the $N$ classes of primitive translations modulo supercell translations. The choice of representative is immaterial: $t\to t+L$ multiplies $T_t$ by $e^{-iK\cdot L}$ and the phase by $e^{ik\cdot L}$, and these cancel by (\ref{fold}).

Translations are unitary, $T_t^\dagger=T_{-t}$, so relabelling $t\to-t$ shows $P_k^\dagger=P_k$. For products, set $s=t+t'$:
\begin{align}
P_kP_{k'}&=\frac1{N^2}\sum_{t,t'}e^{ik\cdot t+ik'\cdot t'}T_{t+t'}\nonumber\\
&=\Big[\frac1N\sum_te^{i(k-k')\cdot t}\Big]\Big[\frac1N\sum_se^{ik'\cdot s}T_s\Big]=\delta_{kk'}P_k .
\end{align}
The first bracket is 1 for $k=k'$. Otherwise it vanishes by the same reordering argument as before, now applied to $t$. Finally, (\ref{char}) leaves only the class of $t=0$ in $\sum_kP_k$, so $\sum_kP_k=1$. The weight
\begin{equation}
W_n(k)=\langle\psi_n|P_k|\psi_n\rangle=\|P_k\psi_n\|^2 \label{def}
\end{equation}
therefore lies between 0 and 1 and sums to 1 over $k$, whatever the defect.

In plane waves, $T_t$ multiplies the component of wavevector $q$ by $e^{-iq\cdot t}$. The sum in (\ref{proj}) then keeps $q=k+g$, with $g$ a primitive reciprocal vector, and removes the rest. Thus $W_n(k)=\sum_g|c_n(k+g)|^2$ for normalised Fourier coefficients $c_n$; in a real layer $c_n$ also depends on the out-of-plane coordinate, over which $|c_n|^2$ is integrated. This is an independent way to evaluate the weight.

\section{The overlap-corrected formula}

Apply $P_k$ to a basis function and use (\ref{fold}) to write $e^{iK\cdot L}=e^{ik\cdot L}$:
\begin{align}
P_k\chi_b(r)&=\frac1N\sum_t\sum_Le^{ik\cdot(t+L)}\phi_b(r-t-L)\nonumber\\
&=\frac1N\sum_Te^{ik\cdot T}\phi_b(r-T). \label{pchi}
\end{align}
Each primitive translation $T$ is met once as $t+L$. For any $f$ in the sector $K$, the substitution $r\to r+L$ turns the supercell integral into one over the whole plane:
\begin{align}
\langle\chi_a|f\rangle&=\sum_Le^{-iK\cdot L}\int_{\rm sc}\phi_a^*(r-L)f(r)\,dr\nonumber\\
&=\sum_L\int_{{\rm sc}-L}\phi_a^*(r)f(r)\,dr=\int\phi_a^*(r)f(r)\,dr .
\end{align}
The phase has cancelled against $f(r+L)=e^{iK\cdot L}f(r)$. With $f=P_k\chi_b$ we obtain
\begin{equation}
\boxed{W_n(k)=C_n^\dagger M(k)C_n,\quad
M_{ab}(k)=\frac1N\sum_Te^{ik\cdot T}s_{ab}(T)} \label{main}
\end{equation}
with $s_{ab}(T)=\int\phi_a^*(r)\phi_b(r-T)\,dr$. No cell labels occur, and the phases contain lattice translations, not orbital positions.

The overlaps $s_{ab}(T)$ include pairs that do not exist in the supercell, such as an impurity orbital and its copy one primitive cell away. They cannot be read off from $S$, but an ordinary two-centre overlap routine supplies them.

\subsection{What the sum rule checks}

Equation (\ref{char}) gives at once
\begin{equation}
\sum_kM_{ab}(k)=\sum_Le^{iK\cdot L}s_{ab}(L)=S_{ab},\qquad \sum_kW_n(k)=1 . \label{sum}
\end{equation}
This also shows what the rule cannot detect. Every $s_{ab}(T)$ with $T$ not a supercell translation drops out of the sum. These overlaps could all be wrong, and the weights would still add up to one. The rule is necessary, not sufficient; the distribution over $k$ needs a separate check, for instance by plane waves.

A second rule sums over states. For the full square matrix $C$, $C^\dagger SC=1$ means $C^{-1}=C^\dagger S$, hence $CC^\dagger=S^{-1}$ and
\begin{equation}
\sum_nW_n(k)={\rm Tr}\,[S^{-1}M(k)] . \label{trace}
\end{equation}
Summed over $k$ this is ${\rm Tr}\,1$, the number of basis functions.

\subsection{When the label formulas are right}

Let the orbitals repeat in every cell, $\phi_b(r)=\varphi_{\mu_b}(r-t_b)$. In (\ref{pchi}) write $t_b+T=t_a+L$, which fixes $a$ and $L$ for each $T$. The phase becomes $e^{ik\cdot(t_a-t_b)}e^{iK\cdot L}$, and the sum over $L$ rebuilds $\chi_a$:
\begin{equation}
P_k\chi_b=\sum_a\chi_a(\Pi_k)_{ab}\quad\Rightarrow\quad M(k)=S\Pi_k .
\end{equation}
Since $M$ is Hermitian, $S$ commutes with $\Pi_k$, and so does $S^{1/2}$. Then (\ref{label}) and (\ref{low}) both equal (\ref{main}). This holds even if $H$ is defective, for example when a defect alters the potential but neither positions nor orbitals. The state sum (\ref{trace}) becomes ${\rm Tr}\,\Pi_k$, the number of orbitals per primitive cell.

If the orbitals do not repeat, $P_k\chi_b$ contains copies of orbitals at places where the basis has none, such as impurity orbitals at host sites or host orbitals at a vacancy, and in general leaves the span of the basis. The projector onto that span is $Q=\sum_{ab}|\chi_a\rangle(S^{-1})_{ab}\langle\chi_b|$, and
\begin{equation}
M-MS^{-1}M=\big[\langle\chi_a|P_k(1-Q)P_k|\chi_b\rangle\big]\ge0
\end{equation}
measures what leaks out. A matrix that acts on coefficients cannot represent the leaked part of $P_k\psi_n$. The leakage does not by itself spoil the weight, however: since $\psi_n=Q\psi_n$, we have $W_n=\langle\psi_n|QP_k\psi_n\rangle=C_n^\dagger S\,(S^{-1}M)\,C_n$. The label form (\ref{label}) fails because $\Pi_k$ is no longer $S^{-1}M$.

\subsection{Two limits}

In a pristine crystal $H$ also commutes with translations. A nondegenerate state then belongs to a single $k$, with weight 1 there and 0 elsewhere. In a degenerate level the eigenvectors may be mixed by any unitary matrix $U$, $C\to CU$. Individual weights change, but the level sum ${\rm Tr}\,[C^\dagger MC]$ does not. In the pristine case it is an integer, the number of states of that level at $k$.

In the opposite limit the state is one orbital $\phi_a$ so compact that its overlap with all its translated copies is negligible. Only $T=0$ survives in (\ref{main}), and $W(k)=1/N$ for every $k$. Localisation well inside one primitive cell thus gives a flat distribution, whose height depends on the supercell chosen. If the overlaps with the translated copies are appreciable, the terms with $T\neq0$ in general make the weights vary with $k$. Flat weights do not prove that a state is compact, however. A Wannier function can reach into neighbouring cells and still be orthogonal to its translated copies, which makes its weights flat. More generally, the weights discard the relative phases of the components $P_k\psi_n$, so an extended state can have flat weights too.

\section{The algorithm}

\begin{enumerate}
\item Fix the reference primitive lattice and list the $N$ wavevectors $k=K+G$.
\item Compute $s_{ab}(T)$ for all $T$ within the orbital range. Form $M(k)$ from all $T$ and $S$ from the supercell translations.
\item Solve $HC=SCE$ and evaluate $W_n(k)=C_n^\dagger M(k)C_n$.
\item Check $\sum_kM=S$, $0\le W\le1$ and (\ref{trace}). These checks catch gross errors only: (\ref{trace}) holds for any matrix put in place of $M$, and setting to zero every $s_{ab}(T)$ with $T$ not a supercell translation gives $M=S/N$ and $W=1/N$, which passes all three. The distribution over $k$ is tested by comparing some states with their plane-wave weights.
\item Sum over degenerate levels, or form $A(k,E)=\sum_nW_n(k)\,\delta(E-E_n)$ with a normalised broadening.
\end{enumerate}
The scheme presupposes a supercell commensurate with the reference lattice. If the layer is strained as a whole, the reference must be strained too, or the $k$ labels refer to a lattice that is not there.

\section{A worked case}

We take one electron in a plane, with
\begin{equation}
H=-\frac{\hbar^2}{2m}\nabla^2-\sum_jV_j\,e^{-\gamma|r-R_j|^2},\qquad \gamma=1.0~\text{\AA}^{-2},
\end{equation}
on a triangular lattice of constant $3.0$~\AA. Host wells have $V=20$~eV. Each site carries normalised $s$, $p_x$ and $p_y$ Gaussians of exponent $\alpha=0.6$~\AA$^{-2}$. One site of a $3\times3$ supercell holds an impurity with $V=26$~eV and $\alpha=0.8$~\AA$^{-2}$, its well and orbitals displaced by $(0.3,0.2)$~\AA. Interaction, spin and the out-of-plane direction are left out, and three orbitals per site make a small basis, so the upper bands in particular are those of the model basis.

For two $s$ Gaussians with exponents $\alpha,\beta$ at distance $R$, completing the square gives
\begin{equation}
s_0=\frac{2\sqrt{\alpha\beta}}{\alpha+\beta}\,e^{-\mu R^2},\qquad \mu=\frac{\alpha\beta}{\alpha+\beta}.
\end{equation}
A normalised $p_x$ is $\alpha^{-1/2}$ times the derivative of $s$ with respect to its centre. Differentiating $s_0$ with respect to both centres gives $(2\mu-4\mu^2R_x^2)s_0/\sqrt{\alpha\beta}$ for two $p_x$ orbitals. For host neighbours along $x$, $\mu=0.3$~\AA$^{-2}$, so $s_0=e^{-2.7}=0.067$, and the $p_x$ overlap is $(0.6-3.24)/0.6\times0.0672=-0.296$. Overlap is far from negligible.

The wavevector $K$ has components $(0.25,0.10)$ in supercell reciprocal vectors, that is $(0.083,0.033)$ in primitive ones. The lowest state lies at $-10.81$~eV, which is $1.78$~eV below the lowest pristine energy at the same $K$, and has a Mulliken population of $0.80$ on the impurity. Its weights at three of the nine wavevectors are:

\begin{center}
\begin{tabular}{lcccc}
$k$ & exact $P_k$ & label & L\"owdin & naive\\ \hline
$(0.083,0.033)$ & 0.376 & 0.402 & 0.401 & 0.299\\
$(0.750,0.033)$ & 0.125 & 0.131 & 0.131 & 0.108\\
$(0.417,0.700)$ & 0.045 & 0.036 & 0.037 & 0.041\\ \hline
sum over all nine & 1.000 & 1.000 & 1.000 & 0.850
\end{tabular}
\end{center}

Here ``exact'' refers to the projection (\ref{def}) of the computed state, not to the model. The naive sum misses 15\% of the electron. Rescaling does not cure this: $0.299/0.850=0.352$, still below $0.376$. Over all states the naive sums run from $0.72$ to $3.05$, inside the limits $1/1.881=0.53$ and $1/0.326=3.07$ set by the eigenvalues of $S$.

The label and L\"owdin columns pass the sum rule and are still wrong. At the first $k$ the label weight is too large by $0.0255$, or 7\% of the projected value; at the third it is too small by about 19\%. No label weight of an eigenstate turned negative here, although the matrix argument permits it. The distribution is also far from the compact limit $1/9=0.11$: even with 80\% of its population on one site, the state favours the smallest $k$.

At $k=K$ the pristine bands lie at $-9.03$, $11.06$ and $12.05$~eV. With the impurity, the lowest line divides between the state at $-10.81$~eV (weight $0.376$) and one at $-8.61$~eV (weight $0.601$), together $0.978$; since $W$ counts all bands at $k$, a small part of this lies outside the lowest band. The upper two are represented mainly by states at $10.83$ and $11.77$~eV with weights $0.94$ and $0.96$. At this impurity density, one defect in nine cells, the lowest band at this $k$ is not a single shifted line.

The largest eigenvalue of the leakage matrix $M-MS^{-1}M$ is $0.026$ for the impurity and zero to rounding for the pristine cell. It refers to coefficient vectors with $C^\dagger C=1$, so it is not the leaked fraction of a normalised state. Correspondingly, the state-summed weight per $k$ runs from $2.986$ to $3.013$ instead of being 3, while the total is 27. For an unrelaxed vacancy, with its three orbitals removed, it runs from $2.46$ to $2.76$ and totals 24. There it cannot exceed 3, because the vacancy basis spans a subspace of the pristine one. The impurity orbitals do not lie in the span of the pristine basis, so the bound does not apply to them.

For both defects the weights from (\ref{main}) were tested against explicit translation of the wavefunctions on a grid and against their Fourier components; the deviations are of order $10^{-15}$. The pristine supercell reproduced the separately computed primitive bands. At $K=0$, where folded levels are degenerate, single pristine weights lay up to $0.5$ from the nearest integer, while the level sums were integers to rounding. The full set of values is in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
hbar^2/2m = 3.8100 eV A^2; lattice constant = 3.0 A
well range parameter = 1.0 A^-2; supercell 3x3, N = 9
host: exponent 0.6 A^-2, well depth 20.0 eV
impurity: exponent 0.8 A^-2, well depth 26.0 eV
impurity displacement = (0.3, 0.2) A
K (supercell fractions) = (0.25, 0.10)
host neighbour overlap along a1: s-s 0.0672, px-px -0.2957
impurity-cell S eigenvalues: min 0.3261, max 1.8814
basis size: impurity 27, vacancy 24
Lowest impurity-cell state: weights at each primitive k (fractions)
  k1      k2      exact   label   Lowdin  no-overlap
  0.0833  0.0333  0.3764  0.4019  0.4013  0.2989
  0.0833  0.3667  0.0856  0.0840  0.0839  0.0756
  0.0833  0.7000  0.0779  0.0777  0.0777  0.0716
  0.4167  0.0333  0.0623  0.0598  0.0601  0.0598
  0.4167  0.3667  0.0636  0.0544  0.0551  0.0543
  0.4167  0.7000  0.0452  0.0365  0.0368  0.0411
  0.7500  0.0333  0.1251  0.1311  0.1305  0.1084
  0.7500  0.3667  0.0446  0.0372  0.0373  0.0419
  0.7500  0.7000  0.1192  0.1175  0.1173  0.0979
  sum             1.0000  1.0000  1.0000  0.8496
its energy = -10.8089 eV, impurity Mulliken population = 0.8036
lowest pristine supercell energy at K = -9.0279 eV
Pristine bands at k = K (eV): -9.0279, 11.0628, 12.0540
Impurity cell, six largest weights at k = K:
  state  1: E =  -10.8089 eV, W = 0.3764
  state  2: E =   -8.6093 eV, W = 0.6013
  state 20: E =    7.2582 eV, W = 0.0188
  state 25: E =    9.3999 eV, W = 0.0176
  state 26: E =   10.8295 eV, W = 0.9415
  state 27: E =   11.7667 eV, W = 0.9572
largest error over all states and k: label 0.0255, Lowdin 0.0249
smallest weight: exact 0.000071, label 0.000038, Lowdin 0.000083
no-overlap weight sums range from 0.7198 to 3.0529
largest leakage eigenvalue: pristine 4.1e-16, impurity 0.0258
impurity: state-summed weight per k from 2.9856 to 3.0132, total 27.0000
impurity: max deviation from translation 1.1e-15, from FFT 1.0e-15, of sum rule 2.0e-15
vacancy: state-summed weight per k from 2.4627 to 2.7589, total 24.0000
vacancy: max deviation from translation 1.0e-15, from FFT 1.0e-15, of sum rule 4.2e-15
pristine K=0: largest distance of a single weight from 0 or 1 = 0.5000
pristine K=0: same for level sums from integers = 4.2e-15
\end{verbatim}
